# Saturated retained dose of a dilute implant under sputtering: a program that tests the result

```python
# Result under test: an implant that stays where it stops, in a target eroded
# by the same beam, saturates at the areal dose  M = N * mean_depth / Y.
#   N  host atoms per nm^3          Y  atoms removed per incident ion
#   J  ions per nm^2 per s          v = J*Y/N  speed of surface recession
#   f(x)  density of stopping depth x, measured from the moving surface
#   S(x)  probability of stopping deeper than x
# Also tested: steady profile N*S/Y, approach to saturation, and the changes
# caused by counting implants in Y (with swelling), by reflected ions and by
# mixing with preferential removal.
import numpy as np
from scipy import constants, stats
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical inputs: copper at about 200 keV into gold.
mass_density = 19.3          # g/cm^3
molar_mass = 196.97          # g/mol
Y = 20
mean_depth = 40.0            # nm
current_density = 10.0       # uA/cm^2, singly charged ions
temperature = 300.0          # K
entering = 0.95              # fraction of ions not reflected
damage_energy = 2500.0       # eV/nm deposited in collisions
mixing_efficiency = 5e-4     # nm^5/eV
diffusion_prefactor = 0.1    # cm^2/s
activation_energy = 1.75     # eV

N = mass_density * constants.N_A / molar_mass * 1e-21
J = current_density * 1e-6 / constants.e * 1e-14
v = J * Y / N
dose = N * mean_depth / Y    # nm^-2
TO_CM2 = 1e14                # nm^-2 to cm^-2

# Four profiles with the same mean; each is a list of (weight, distribution).
cut = 1.5                    # peak depth of the cut Gaussian / its width
width = mean_depth / (cut + stats.truncnorm(-cut, np.inf).mean())
hump = stats.beta(2, 3, scale=2.5 * mean_depth)
profiles = {
    "exponential": [(1.0, stats.expon(scale=mean_depth))],
    "bounded hump": [(1.0, hump)],
    "cut Gaussian": [(1.0, stats.truncnorm(-cut, np.inf,
                                         loc=cut * width, scale=width))],
    "two peaks": [(2 / 3, stats.gamma(16, scale=mean_depth / 32)),
                  (1 / 3, stats.gamma(16, scale=mean_depth / 8))],
}


def density(parts, x):
    return sum(w * d.pdf(x) for w, d in parts)


def survival(parts, x):
    return sum(w * d.sf(x) for w, d in parts)


def retained(parts, eroded):
    """Derived dose (nm^-2) after the surface has receded by eroded (nm)."""
    return N / Y * quad(lambda x: survival(parts, x), 0, eroded, limit=200)[0]


# 1. March the balance equation: add ions, shift profile toward the surface.
h, cells = 0.1, 12000
x = (np.arange(cells) + 0.5) * h
marched, fluence95, fraction_at_mean = {}, {}, {}
for name, parts in profiles.items():
    half_supply = 0.5 * (N * h / Y) * density(parts, x)
    c = np.zeros(cells)
    early = {}
    for step in range(1, cells + 1):
        c += half_supply
        c[:-1] = c[1:]
        c[-1] = 0.0
        c += half_supply
        if step in (200, 600):
            early[step] = c.sum() * h
    marched[name] = c.sum() * h
    mean = quad(lambda u: u * density(parts, u), 0, cells * h,
                points=[20, 40, 80, 100], limit=300)[0]
    assert abs(mean / mean_depth - 1) < 1e-6
    assert abs(marched[name] / (N * mean / Y) - 1) < 1e-4
    assert np.max(np.abs(c * Y / N - survival(parts, x))) < 1e-4
    for step, value in early.items():
        assert abs(value / retained(parts, step * h) - 1) < 1e-4
    z95 = brentq(lambda z: retained(parts, z) - 0.95 * dose, 1, 1000)
    fluence95[name] = N * z95 / Y
    fraction_at_mean[name] = retained(parts, mean_depth) / dose


# 2. Count atoms in a column of area 1 nm^2, one ion after another.
def atom_column(swelling, enter_probability, seed, ions=200000):
    rng = np.random.default_rng(seed)
    places = (hump.rvs(size=ions, random_state=rng) * N).astype(int).tolist()
    enters = (rng.random(ions) < enter_probability).tolist()
    column = bytearray(int(2.5 * mean_depth * N) + 200)
    length = len(column)
    present, total, counted = 0, 0.0, 0
    for i in range(ions):
        if enters[i]:
            if swelling:
                column.insert(places[i], 1)
            else:
                column[places[i]] += 1
            present += 1
        before = present
        present -= sum(column[:Y])
        del column[:Y]
        column.extend(bytes(length - len(column)))
        if i >= 1000:
            total += 0.5 * (before + present)
            counted += 1
    return total / counted


swollen_dose = N * quad(lambda u: hump.sf(u) / (Y - 1 + hump.sf(u)),
                        0, 2.5 * mean_depth)[0]
column_plain = atom_column(False, 1.0, 1)
column_swollen = atom_column(True, 1.0, 2)
column_reflected = atom_column(False, entering, 3)
# Sampling error of each column average is about 0.1 percent.
assert abs(column_plain / dose - 1) < 0.006
assert abs(column_swollen / swollen_dose - 1) < 0.006
assert abs(column_reflected / (entering * dose) - 1) < 0.006
assert dose < swollen_dose < N * mean_depth / (Y - 1)

# 3. Mixing: steady finite-volume solution, per unit ion flux.
mixing = mixing_efficiency * damage_energy      # D/J, nm^4
speed = Y / N                                   # v/J, nm^3
mixing_length = mixing / speed                  # D/v, nm


def mixed_dose(removal_ratio, n=4000, depth=200.0):
    """Dose when implants leave removal_ratio times as readily as host."""
    dx = depth / n
    centre = (np.arange(n) + 0.5) * dx
    ahead = mixing / dx + speed / 2
    behind = -mixing / dx + speed / 2
    loss = removal_ratio * speed / (
        1 + (removal_ratio - 1) * speed * dx / (2 * mixing))
    bands = np.zeros((3, n))
    bands[0, 1:] = ahead
    bands[1] = behind - ahead
    bands[1, 0] = behind - loss
    bands[1, -1] = -ahead
    bands[2, :-1] = -behind
    return solve_banded((1, 1), bands, -hump.pdf(centre) * dx).sum() * dx


mixed = {}
for ratio in (0.5, 1.0, 2.0, 1e9):
    mixed[ratio] = mixed_dose(ratio)
    predicted = N / Y * (mean_depth + mixing_length / ratio)
    assert abs(mixed[ratio] / predicted - 1) < 1e-3

# 4. Thermal diffusion for the example.
kB = constants.k / constants.e                  # eV/K
D_thermal = (diffusion_prefactor * 1e14
             * np.exp(-activation_energy / (kB * temperature)))   # nm^2/s
D_limit = 0.1 * mean_depth * v
T_limit = activation_energy / (
    kB * np.log(diffusion_prefactor * 1e14 / D_limit))


def percent(value):
    return 100 * (value / dose - 1)


print("INPUTS (rough, copper at about 200 keV into gold)")
print(f"gold mass density: {mass_density} g/cm3")
print(f"gold molar mass: {molar_mass} g/mol")
print(f"sputter yield: {Y} atoms/ion")
print(f"mean depth: {mean_depth:.1f} nm")
print(f"beam current density: {current_density:.1f} uA/cm2")
print(f"temperature: {temperature:.0f} K")
print("RESULTS OF THE SIMPLE MODEL")
print(f"atomic density: {N:.2f} nm^-3")
print(f"ion flux: {J:.4f} nm^-2 s^-1")
print(f"recession speed: {v:.4f} nm/s")
print(f"mean residence time: {mean_depth / v:.1f} s")
print(f"saturated dose: {dose:.2f} nm^-2 = {dose * TO_CM2:.3e} cm^-2")
print(f"surface concentration: {N / Y:.3f} nm^-3")
print(f"surface concentration / host density: {100 / Y:.1f} %")
print("SHAPE: marched dose (nm^-2); % of limit when mean depth is")
print("eroded; incident fluence for 95 % of limit (cm^-2)")
for name in profiles:
    print(f"{name}: {marched[name]:.3f}; {100 * fraction_at_mean[name]:.1f};"
          f" {fluence95[name] * TO_CM2:.3e}")
print(f"cut Gaussian width parameter: {width:.2f} nm")
print(f"cut Gaussian peak depth: {cut * width:.2f} nm")
print(f"dose error if peak depth is used: "
      f"{100 * (cut * width / mean_depth - 1):.1f} %")
print("ATOM-BY-ATOM COLUMN, bounded hump (nm^-2)")
print(f"no swelling, Y counts host atoms only: {column_plain:.2f}")
print(f"with swelling, Y counts implants too: {column_swollen:.2f}, formula {swollen_dose:.2f}")
print(f"with reflection: {column_reflected:.2f}, "
      f"formula {entering * dose:.2f}")
print("NEGLECTED EFFECTS, change of saturated dose")
print(f"implants counted in Y, with swelling (equal atomic volumes): {percent(swollen_dose):+.2f} %")
print(f"implants counted in Y, no swelling: {100 / (Y - 1):+.2f} %")
print(f"reflected fraction (rough input): {100 * (1 - entering):.1f} %")
print(f"reflection: {percent(entering * dose):+.1f} %")
print(f"damage energy (rough input): {damage_energy:.0f} eV/nm")
print(f"mixing efficiency (rough input): {mixing_efficiency:.1e} nm^5/eV")
print(f"mixing coefficient per flux D/J: {mixing:.3f} nm^4")
print(f"mixing length D/v: {mixing_length:.2f} nm")
for ratio in (0.5, 1.0, 2.0):
    print(f"mixing, removal ratio {ratio}: {percent(mixed[ratio]):+.1f} %")
print(f"mixing, absorbing surface: {abs(percent(mixed[1e9])):.2f} % (size)")
print(f"diffusion prefactor (rough input): {diffusion_prefactor} cm2/s")
print(f"activation energy (rough input): {activation_energy} eV")
print(f"thermal diffusion coefficient: {D_thermal:.1e} nm2/s")
print(f"thermal D/v: {D_thermal / v:.1e} nm")
print(f"D that shifts dose by 10 %: {D_limit:.3f} nm2/s")
print(f"temperature giving that thermal D: {T_limit:.0f} K")
print("tests ok")
```

Output:

```
INPUTS (rough, copper at about 200 keV into gold)
gold mass density: 19.3 g/cm3
gold molar mass: 196.97 g/mol
sputter yield: 20 atoms/ion
mean depth: 40.0 nm
beam current density: 10.0 uA/cm2
temperature: 300 K
RESULTS OF THE SIMPLE MODEL
atomic density: 59.01 nm^-3
ion flux: 0.6242 nm^-2 s^-1
recession speed: 0.2115 nm/s
mean residence time: 189.1 s
saturated dose: 118.02 nm^-2 = 1.180e+16 cm^-2
surface concentration: 2.950 nm^-3
surface concentration / host density: 5.0 %
SHAPE: marched dose (nm^-2); % of limit when mean depth is
eroded; incident fluence for 95 % of limit (cm^-2)
exponential: 118.015; 63.2; 3.535e+16
bounded hump: 118.015; 79.3; 1.761e+16
cut Gaussian: 118.015; 78.2; 1.833e+16
two peaks: 118.015; 66.6; 2.496e+16
cut Gaussian width parameter: 24.41 nm
cut Gaussian peak depth: 36.61 nm
dose error if peak depth is used: -8.5 %
ATOM-BY-ATOM COLUMN, bounded hump (nm^-2)
no swelling, Y counts host atoms only: 118.09
with swelling, Y counts implants too: 119.83, formula 119.75
with reflection: 112.11, formula 112.11
NEGLECTED EFFECTS, change of saturated dose
implants counted in Y, with swelling (equal atomic volumes): +1.47 %
implants counted in Y, no swelling: +5.26 %
reflected fraction (rough input): 5.0 %
reflection: -5.0 %
damage energy (rough input): 2500 eV/nm
mixing efficiency (rough input): 5.0e-04 nm^5/eV
mixing coefficient per flux D/J: 1.250 nm^4
mixing length D/v: 3.69 nm
mixing, removal ratio 0.5: +18.4 %
mixing, removal ratio 1.0: +9.2 %
mixing, removal ratio 2.0: +4.6 %
mixing, absorbing surface: 0.00 % (size)
diffusion prefactor (rough input): 0.1 cm2/s
activation energy (rough input): 1.75 eV
thermal diffusion coefficient: 4.0e-17 nm2/s
thermal D/v: 1.9e-16 nm
D that shifts dose by 10 %: 0.846 nm2/s
temperature giving that thermal D: 675 K
tests ok
```
